# Radiative coefficient of a direct-gap semiconductor and its temperature law: test program

```python
"""Radiative coefficient B of a bulk direct-gap semiconductor (R = B n p).

Result under test, for nondegenerate carriers and vertical transitions:
  B = sum_j w_j (A/2) lambda_j^3,   w_j = m_j^1.5 / sum_i m_i^1.5
  lambda_j = sqrt(2 pi hbar^2 / ((m_c + m_j) kB T))
  A = n_r e^2 E_P (E_g + 1.5 kB T) / (6 pi eps0 hbar^2 m0 c^3)
j: heavy or light holes; m_c, m_j: masses; n_r: refractive index;
E_g: gap; E_P = 2 P^2/m0: Kane energy; P: momentum matrix element.
A: rate from one conduction spin state to both states of one hole pair.
SI units internally. Material inputs are rough typical values for GaAs.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

hbar, kB, q_e, m0 = C.hbar, C.k, C.e, C.m_e
eps0, c_light, pi = C.epsilon_0, C.c, np.pi

T0 = 300.0
gap_eV, kane_eV, split_eV = 1.42, 25.0, 0.34
gap_slope_eV = -0.45e-3
index, eps_static = 3.6, 12.9
mc, mhh, mlh = 0.067, 0.50, 0.08
density_cm = 1e17
gap = gap_eV * q_e
P_sq = m0 * kane_eV * q_e / 2


def emission_rate(energy, momentum_sq=P_sq):
    return (index * q_e**2 * energy * momentum_sq
            / (3 * pi * eps0 * hbar**2 * m0**2 * c_light**3))


def wavelength(mass, T):
    return np.sqrt(2 * pi * hbar**2 / (mass * m0 * kB * T))


def b_parts(T, holes=(mhh, mlh), gap_J=gap):
    """Closed-form contributions of the hole bands, m^3/s."""
    m = np.array(holes)
    weights = m**1.5 / np.sum(m**1.5)
    rate = emission_rate(gap_J + 1.5 * kB * T)
    return weights * rate / 2 * wavelength(mc + m, T)**3


def b_closed(T, **kw):
    return b_parts(T, **kw).sum()


def b_sum(n_cm, T):
    """B from explicit k-sums with Fermi occupations at n = p."""
    n = n_cm * 1e6
    k = np.linspace(0, np.sqrt(2 * mhh * m0 * 45 * kB * T) / hbar, 6001)
    states = k**2 * (k[1] - k[0]) / (2 * pi**2)

    def occupation(mass, eta):
        return expit(eta - (hbar * k)**2 / (2 * mass * m0 * kB * T))

    def electrons(eta):
        return 2 * np.sum(states * occupation(mc, eta))

    def holes(eta):
        return 2 * np.sum(states * (occupation(mhh, eta)
                                    + occupation(mlh, eta)))

    eta_c = brentq(lambda x: np.log(electrons(x) / n), -80, 40)
    eta_v = brentq(lambda x: np.log(holes(x) / n), -80, 40)
    total = 0.0
    for mh in (mhh, mlh):
        energy = gap + (hbar * k)**2 / (2 * m0) * (1 / mc + 1 / mh)
        total += np.sum(states * 2 * emission_rate(energy)
                        * occupation(mc, eta_c) * occupation(mh, eta_v))
    return total / n**2


# --- Photon-mode sum by angular quadrature for a complex momentum vector
rng = np.random.default_rng(7)
vec = rng.normal(size=3) + 1j * rng.normal(size=3)
vec *= np.sqrt(P_sq) / np.linalg.norm(vec)
cosines, gauss_w = np.polynomial.legendre.leggauss(12)
angular = 0.0
for u, w in zip(cosines, gauss_w):
    s = np.sqrt(1 - u * u)
    for phi in np.arange(16) * 2 * pi / 16:
        pol1 = np.array([u * np.cos(phi), u * np.sin(phi), -s])
        pol2 = np.array([-np.sin(phi), np.cos(phi), 0])
        angular += w * 2 * pi / 16 * (abs(pol1 @ vec)**2
                                      + abs(pol2 @ vec)**2)
omega = gap / hbar
field_sq = hbar / (2 * eps0 * index**2 * omega)
modes = index**3 * omega**2 / ((2 * pi * c_light)**3 * hbar)
golden = 2 * pi / hbar * (q_e / m0)**2 * field_sq * modes * angular
assert abs(golden / emission_rate(gap) - 1) < 1e-10

# --- Eight-band Hamiltonian: strengths between conduction and hole pairs
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
orbital = np.zeros((3, 4, 4), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    orbital[a, b + 1, c + 1] = -1j
    orbital[a, c + 1, b + 1] = 1j
spin_orbit = sum(np.kron(orbital[a], pauli[a]) for a in range(3))
coupling = []
for a in range(3):
    d = np.zeros((4, 4), complex)
    d[0, a + 1], d[a + 1, 0] = 1j, -1j
    coupling.append(np.kron(d, np.eye(2)))
base = np.kron(np.diag([gap_eV] + [-split_eV / 3] * 3), np.eye(2))
base = base + split_eV / 3 * spin_orbit
kane_P = hbar * np.sqrt(P_sq) / m0 / q_e  # eV m


def strengths(kvec):
    """Squared elements per conduction spin, in P^2: heavy, light."""
    h = base + kane_P * sum(kvec[a] * coupling[a] for a in range(3))
    v = np.linalg.eigh(h)[1]
    cond = v[:, 6:8]
    return np.array([sum(np.sum(abs(cond.conj().T @ d @ v[:, cols])**2)
                         for d in coupling) / 2
                     for cols in (slice(4, 6), slice(2, 4))])


for trial in range(5):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    assert np.allclose(strengths(1e6 * direction), 1, atol=1e-4)

# --- Closed form against explicit k-sums at low density
for T in (100.0, 200.0, 300.0, 400.0):
    assert abs(b_sum(1e12, T) / b_closed(T) - 1) < 1e-4

# --- Detailed balance: absorption of blackbody light divided by n_i^2


def absorption(energy):
    joint = sum((2 * m0 * mc * mh / (mc + mh) / hbar**2)**1.5
                for mh in (mhh, mlh))
    joint *= np.sqrt(energy - gap) / (4 * pi**2)
    return (pi * q_e**2 * hbar / (index * c_light * eps0 * m0**2 * energy)
            * 2 * P_sq / 3 * joint)


def balance_integrand(x):
    energy = gap + x * kB * T0
    photons = index**2 * energy**2 / (pi**2 * hbar**3 * c_light**2)
    return (absorption(energy) * photons * np.exp(-x)
            / -np.expm1(-energy / (kB * T0)) * kB * T0)


Nc = 2 / wavelength(mc, T0)**3
Nv = 2 / wavelength(mhh, T0)**3 + 2 / wavelength(mlh, T0)**3
b_balance = quad(balance_integrand, 0, 45, limit=200)[0] / (Nc * Nv)
assert abs(b_balance / b_closed(T0) - 1) < 1e-5

# --- Random carriers: chance that electron and vacancy share the same k


def pair_distance(T, samples=1500000):
    def draw(mass):
        return rng.normal(size=(samples, 3)) * np.sqrt(mass * m0 * kB * T) / hbar
    return np.linalg.norm(draw(mc) - draw(mhh), axis=1)


spread = np.sqrt((mc + mhh) * m0 * kB * T0) / hbar
narrow, wide = 0.25 * spread, 6 * spread
cold, warm = pair_distance(T0 / 2), pair_distance(T0)
chance_cold, chance_warm = np.mean(cold < narrow), np.mean(warm < narrow)
sampled_volume = (2 * pi)**3 * chance_warm / (4 * pi / 3 * narrow**3)
# Tolerances cover counting noise and the finite window radius.
assert abs(sampled_volume / wavelength(mc + mhh, T0)**3 - 1) < 0.08
narrow_ratio = chance_cold / chance_warm
wide_ratio = np.mean(cold < wide) / np.mean(warm < wide)
assert abs(narrow_ratio / 2**1.5 - 1) < 0.08
assert abs(wide_ratio - 1) < 0.01

# --- Local temperature exponent


def exponent(function, step=3.0):
    return (np.log(function(T0 + step) / function(T0 - step))
            / np.log((T0 + step) / (T0 - step)))


slope_formula = -1.5 + 1.5 * kB * T0 / (gap + 1.5 * kB * T0)
slope_sum = exponent(lambda T: b_sum(1e12, T))
assert abs(slope_sum - slope_formula) < 1e-3
slope_drift = exponent(lambda T: b_closed(
    T, gap_J=gap + gap_slope_eV * q_e * (T - T0)))

# --- Coulomb attraction: contact probability relative to free carriers
parts = b_parts(T0)
B = parts.sum()
share = parts / B
reduced = np.array([mc * mh / (mc + mh) for mh in (mhh, mlh)])
rydberg_J = C.physical_constants['Rydberg constant times hc in J'][0]
bohr = C.physical_constants['Bohr radius'][0]
pair_rydberg = rydberg_J * reduced / eps_static**2
pair_radius = bohr * eps_static / reduced


def contact_unscreened(t):
    """Scattering and bound parts; t = kB T / pair Rydberg."""
    scattering = quad(lambda e: 2 * pi / -np.expm1(-2 * pi / np.sqrt(e))
                      * np.exp(-e / t), 0, 45 * t, limit=200)[0]
    scattering *= 2 / np.sqrt(pi) / t**1.5
    level = np.arange(1, 2001)
    bound = 8 * np.sqrt(pi) / t**1.5 * np.sum(
        np.exp(1 / (level**2 * t)) / level**3)
    return np.array([scattering, bound])


grid_step = 0.01
radius = grid_step * np.arange(1, 1201)


def kernel(potential, t):
    """Thermal s-wave weight at the first radial grid point."""
    off = -np.ones(len(radius) - 1) / grid_step**2
    values, vectors = eigh_tridiagonal(2 / grid_step**2 + potential, off)
    return np.array([np.sum(np.exp(-values / x) * vectors[0]**2)
                     for x in np.atleast_1d(t)])


def free_kernel(t):
    """Exact discrete sine modes of the same grid without attraction."""
    size = len(radius)
    angle = pi * np.arange(1, size + 1) / (size + 1)
    energy = 2 * (1 - np.cos(angle)) / grid_step**2
    return np.sum(np.exp(-energy / t) * 2 / (size + 1) * np.sin(angle)**2)


cusp = (1 - grid_step)**2  # first-order wavefunction change at first point
t_ratio = kB * T0 / pair_rydberg
grid_coulomb = kernel(-2 / radius, t_ratio)
for i in range(2):
    from_grid = grid_coulomb[i] / free_kernel(t_ratio[i]) / cusp
    # One percent allows for the finite radial step.
    assert abs(from_grid / contact_unscreened(t_ratio[i]).sum() - 1) < 0.01


def debye(T):
    return np.sqrt(eps_static * eps0 * kB * T
                   / (q_e**2 * 2 * density_cm * 1e6))


def factor_unscreened(T):
    return sum(share[i] * contact_unscreened(kB * T / pair_rydberg[i])
               for i in range(2))


def factor_screened(T):
    total = 0.0
    for i in range(2):
        t = kB * T / pair_rydberg[i]
        well = -2 / radius * np.exp(-radius * pair_radius[i] / debye(T))
        total += share[i] * kernel(well, t)[0] / free_kernel(t) / cusp
    return total


bare = factor_unscreened(T0)
screened = factor_screened(T0)
assert 1 < screened < bare.sum()
shift_bare = exponent(lambda T: factor_unscreened(T).sum())
shift_screened = exponent(factor_screened, 30.0)

# --- Other neglected effects
degenerate_17 = b_sum(1e17, T0) / B
degenerate_18 = b_sum(1e18, T0) / B
assert degenerate_18 < degenerate_17 < 1
k_thermal = np.sqrt(3 * reduced * m0 * kB * T0) / hbar
matrix_factor = sum(share[i] * strengths([0, 0, k_thermal[i]])[i]
                    for i in range(2))
k_photon = index * gap / (hbar * c_light)
recoil = sum(share[i] * np.exp(-(hbar * k_photon)**2
             / (2 * (mc + mh) * m0 * kB * T0))
             for i, mh in enumerate((mhh, mlh)))

A = emission_rate(gap + 1.5 * kB * T0)
R_cm = B * 1e6 * density_cm**2


def show(label, value, unit='', fmt='.4g'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())


print('Inputs (rough typical GaAs values)')
show('temperature', T0, 'K')
show('gap', gap_eV, 'eV')
show('Kane energy E_P', kane_eV, 'eV')
show('spin-orbit splitting', split_eV, 'eV')
show('refractive index', index)
show('static dielectric constant', eps_static)
show('electron mass', mc, 'm0')
show('heavy-hole mass', mhh, 'm0')
show('light-hole mass', mlh, 'm0')
show('gap temperature slope', gap_slope_eV * 1e3, 'meV/K')
show('carrier density n = p', density_cm, 'cm^-3')
print('Results')
show('thermal energy kB T', kB * T0 / q_e * 1e3, 'meV')
show('mean pair energy', gap_eV + 1.5 * kB * T0 / q_e, 'eV')
show('emission rate A', A, 's^-1')
show('1/A', 1e9 / A, 'ns')
show('N_c', Nc / 1e6, 'cm^-3')
show('N_v', Nv / 1e6, 'cm^-3')
show('heavy-hole weight w', mhh**1.5 / (mhh**1.5 + mlh**1.5))
show('lambda, heavy pair', wavelength(mc + mhh, T0) * 1e9, 'nm')
show('lambda, light pair', wavelength(mc + mlh, T0) * 1e9, 'nm')
show('B, heavy-hole part', parts[0] * 1e6, 'cm^3/s')
show('B, light-hole part', parts[1] * 1e6, 'cm^3/s')
show('B, total', B * 1e6, 'cm^3/s')
show('B, explicit k-sum at 1e12 cm^-3', b_sum(1e12, T0) * 1e6, 'cm^3/s')
show('B, detailed balance', b_balance * 1e6, 'cm^3/s')
show('absorption 50 meV above gap',
     absorption(gap + 0.05 * q_e) / 100, 'cm^-1')
show('recombination rate B n p', R_cm, 'cm^-3 s^-1')
show('radiative lifetime n/R', density_cm / R_cm * 1e9, 'ns')
for T in (200.0, 400.0):
    show(f'B at {T:.0f} K, fixed gap', b_closed(T) * 1e6, 'cm^3/s')
    show(f'pure -3/2 law at {T:.0f} K from 300 K',
         B * 1e6 * (T / T0)**-1.5, 'cm^3/s')
show('local exponent, formula', slope_formula, '', '.4f')
show('local exponent, k-sum', slope_sum, '', '.4f')
show('sampled chance ratio 150 K/300 K, narrow window', narrow_ratio)
show('sampled chance ratio 150 K/300 K, wide window', wide_ratio)
print('Neglected effects (factors multiply B)')
show('degeneracy factor at 1e17 cm^-3', degenerate_17)
show('degeneracy factor at 1e18 cm^-3', degenerate_18)
show('pair Rydberg, heavy hole', pair_rydberg[0] / q_e * 1e3, 'meV')
show('pair Bohr radius, heavy hole', pair_radius[0] * 1e9, 'nm')
show('Debye length', debye(T0) * 1e9, 'nm')
show('unscreened Coulomb, scattering part', bare[0])
show('unscreened Coulomb, bound part', bare[1])
show('unscreened Coulomb factor, total', bare.sum())
show('screened Coulomb factor', screened)
show('exponent shift, unscreened Coulomb', shift_bare, '', '.3f')
show('exponent shift, screened Coulomb', shift_screened, '', '.3f')
show('local exponent, gap drift in photon energy only', slope_drift, '', '.3f')
show('matrix-element factor at rms thermal k', matrix_factor)
show('photon-momentum factor', recoil, '', '.5f')
for mass in (0.4, 0.6):
    show(f'B with heavy-hole mass {mass} m0',
         b_closed(T0, holes=(mass, mlh)) * 1e6, 'cm^3/s')
print('done: every assertion held')
```

Output:

```
Inputs (rough typical GaAs values)
temperature: 300 K
gap: 1.42 eV
Kane energy E_P: 25 eV
spin-orbit splitting: 0.34 eV
refractive index: 3.6
static dielectric constant: 12.9
electron mass: 0.067 m0
heavy-hole mass: 0.5 m0
light-hole mass: 0.08 m0
gap temperature slope: -0.45 meV/K
carrier density n = p: 1e+17 cm^-3
Results
thermal energy kB T: 25.85 meV
mean pair energy: 1.459 eV
emission rate A: 1.899e+09 s^-1
1/A: 0.5266 ns
N_c: 4.352e+17 cm^-3
N_v: 9.44e+18 cm^-3
heavy-hole weight w: 0.9398
lambda, heavy pair: 5.715 nm
lambda, light pair: 11.22 nm
B, heavy-hole part: 1.666e-10 cm^3/s
B, light-hole part: 8.076e-11 cm^3/s
B, total: 2.473e-10 cm^3/s
B, explicit k-sum at 1e12 cm^-3: 2.473e-10 cm^3/s
B, detailed balance: 2.473e-10 cm^3/s
absorption 50 meV above gap: 5614 cm^-1
recombination rate B n p: 2.473e+24 cm^-3 s^-1
radiative lifetime n/R: 40.43 ns
B at 200 K, fixed gap: 4.504e-10 cm^3/s
pure -3/2 law at 200 K from 300 K: 4.544e-10 cm^3/s
B at 400 K, fixed gap: 1.621e-10 cm^3/s
pure -3/2 law at 400 K from 300 K: 1.607e-10 cm^3/s
local exponent, formula: -1.4734
local exponent, k-sum: -1.4734
sampled chance ratio 150 K/300 K, narrow window: 2.808
sampled chance ratio 150 K/300 K, wide window: 1
Neglected effects (factors multiply B)
degeneracy factor at 1e17 cm^-3: 0.9796
degeneracy factor at 1e18 cm^-3: 0.8325
pair Rydberg, heavy hole: 4.831 meV
pair Bohr radius, heavy hole: 11.55 nm
Debye length: 9.599 nm
unscreened Coulomb, scattering part: 3.105
unscreened Coulomb, bound part: 1.332
unscreened Coulomb factor, total: 4.437
screened Coulomb factor: 3.085
exponent shift, unscreened Coulomb: -0.780
exponent shift, screened Coulomb: -0.301
local exponent, gap drift in photon energy only: -1.566
matrix-element factor at rms thermal k: 0.9701
photon-momentum factor: 0.99664
B with heavy-hole mass 0.4 m0: 3.279e-10 cm^3/s
B with heavy-hole mass 0.6 m0: 1.948e-10 cm^3/s
done: every assertion held
```
